# Counting the Bound Vibrational Levels of a Morse Bond

**Question**

I am working on vibrational breaking of Si-H bonds at the Si/SiO2 interface, where a bond is pictured as climbing a ladder of stretching levels until it dissociates. One exercise gives a Morse bond with well depth 3.0 eV and harmonic quantum 0.26 eV, and asks me to show that it has 23 bound levels.

I can't get 23. If I fit harmonic levels $(n+\tfrac12)\hbar\omega$ under 3.0 eV, I find 12. If I use the Morse formula

$$E_n=\hbar\omega\left(n+\tfrac12\right)-\frac{(\hbar\omega)^2}{4D}\left(n+\tfrac12\right)^2$$

and count for as long as the energies keep rising, I find 24. All of those energies are below 3.0 eV, so why would the last one not count? And don't I need the mass?

**Answer**

The energy formula is correct, but it does not say which $n$ are allowed. That comes from requiring a normalizable wavefunction, so the count has to be taken one step before the energies are written down.

**Conventions, and why the mass drops out**

Let $q$ be the bond extension and $m$ the reduced mass. The bond is a one-dimensional, non-rotating oscillator, uncoupled from other modes, with

$$V(q)=D\left(1-e^{-aq}\right)^2,\qquad -\infty<q<\infty .$$

The depth $D=3.0$ eV is measured from the minimum to the dissociation limit. The quantum $\hbar\omega=0.26$ eV is defined by the curvature at the minimum. These are round model values, not a fit to a particular Si-H bond.

Differentiating twice,

$$V''(q)=2Da^2\left(2e^{-2aq}-e^{-aq}\right),\qquad V''(0)=2Da^2=m\omega^2,$$

so $a=\omega\sqrt{m/2D}$. The Schrödinger equation will contain the dimensionless number

$$\lambda=\frac{\sqrt{2mD}}{a\hbar}=\frac{\sqrt{2mD}}{\hbar\omega}\sqrt{\frac{2D}{m}}=\frac{2D}{\hbar\omega}.$$

At fixed $D$ and $\hbar\omega$ the mass cancels: it then sets only the length scale $1/a$, and you don't need it for the count. Isotope substitution is a different case. It leaves the potential, and so $D$ and $a$, unchanged, while $\hbar\omega$ falls as $1/\sqrt m$ and $\lambda$ grows as $\sqrt m$. Doubling the reduced mass in the same potential would lower $\hbar\omega$ to 0.184 eV and raise $\lambda$ to 32.64, which by the condition derived below gives 33 levels. Replacing H by D does not double the reduced mass exactly: for a diatomic Si-H unit the ratio is 1.93, which gives $\lambda=32.07$ and 32 levels, while a rigidly held Si atom gives a ratio of 2.00 and 33 levels.

**The equation to solve**

Put $x=aq$ in $-(\hbar^2/2m)\,d^2\psi/dq^2+V\psi=E\psi$. Since $2m/(\hbar^2a^2)=\lambda^2/D$,

$$\frac{d^2\psi}{dx^2}=\lambda^2\left[\left(1-\frac ED\right)-2e^{-x}+e^{-2x}\right]\psi .$$

At large extension the exponentials vanish. For $E>D$ the solutions oscillate without decaying, and for $E=D$ they tend to a constant or grow linearly. Neither can be normalized, so a bound state needs $E<D$, and we may define

$$s=\lambda\sqrt{1-E/D}>0 .$$

The sign of $s$ matters: it is positive by definition.

Now let $z=2\lambda e^{-x}$. Then $d/dx=-z\,d/dz$, $2\lambda^2e^{-x}=\lambda z$ and $\lambda^2e^{-2x}=z^2/4$. Writing $\vartheta=z\,d/dz$,

$$\vartheta^2\psi=\left(s^2-\lambda z+\frac{z^2}{4}\right)\psi .$$

Large extension is $z\to0$, where the solutions behave as $z^{\pm s}\propto e^{\mp sx}$. Normalization selects $z^{+s}$. Strong compression is $z\to\infty$, where a decaying solution should contain $e^{-z/2}$. So write $\psi=z^se^{-z/2}w(z)$. Each $\vartheta$ acting on $\psi$ becomes $\vartheta+s-z/2$ acting on $w$, and

$$\left(\vartheta+s-\tfrac z2\right)^2w=\vartheta^2w+(2s-z)\vartheta w-\tfrac z2w+\left(s^2-sz+\tfrac{z^2}{4}\right)w .$$

The term $-\tfrac z2w$ arises because $\vartheta$ also differentiates $-z/2$. Setting this equal to $(s^2-\lambda z+z^2/4)w$, using $\vartheta^2w=z^2w''+zw'$, and dividing by $z$ gives

$$zw''+(2s+1-z)w'+\nu w=0,\qquad \nu=\lambda-s-\tfrac12 .$$

**Why the series must stop**

The solution with $\psi\sim z^{+s}$ has a power series $w=\sum_k c_kz^k$ with $c_0\neq0$. The coefficient of $z^k$ in the equation is

$$\left[k(k+1)+(2s+1)(k+1)\right]c_{k+1}+(\nu-k)c_k=0,$$

hence

$$c_{k+1}=\frac{k-\nu}{(k+1)(k+2s+1)}\,c_k .$$

Suppose the series never stops. Choose a number $\beta$ with $\tfrac12<\beta<1$. Because $(k-\nu)/(k+2s+1)\to1$, beyond some $k$ this ratio exceeds $\beta$. From there on, all coefficients have the same sign and

$$\frac{c_{k+1}}{c_k}>\frac{\beta}{k+1},$$

which is the coefficient ratio of $e^{\beta z}$. Apart from a polynomial, $|w|$ therefore grows at least as fast as a constant times $e^{\beta z}$, and $|\psi|$ at least as fast as $z^se^{(\beta-1/2)z}$. This diverges on the compressed side, so the state is not normalizable.

The series must therefore terminate, which requires $\nu=n$ with $n=0,1,2,\dots$:

$$s_n=\lambda-n-\tfrac12,\qquad s_n>0 .$$

Conversely, every such $n$ gives a valid state: $w$ is a polynomial, $e^{-z/2}$ controls large $z$, and $\int|\psi|^2dx=\int|\psi|^2dz/z$ converges at $z=0$ because $s_n>0$.

**The count**

The allowed integers satisfy $n<\lambda-\tfrac12$. For $\lambda>\tfrac12$ their number is

$$N=\left\lceil\lambda-\tfrac12\right\rceil ,$$

where the brackets mean rounding up to the next integer, with an integer left unchanged. For your bond,

$$\lambda=\frac{2(3.0\ \text{eV})}{0.26\ \text{eV}}=23.08,\qquad n<22.58 .$$

So $n=0,1,\dots,22$, which is **23 levels**.

Two edge cases show what the condition means. If $\lambda-\tfrac12$ is an integer, the next candidate has $s=0$: its wavefunction tends to a constant at large extension and is not bound. If $\lambda\le\tfrac12$, there is no bound level at all; the well is then too shallow to offset its repulsive wall.

**Where the 24th level came from**

Solving $s_n=\lambda\sqrt{1-E_n/D}$ for the energy requires squaring:

$$E_n=D-D\left(\frac{s_n}{\lambda}\right)^2=D-D\left(1-\frac{n+\frac12}{\lambda}\right)^2 .$$

Expanding the square, with $2D/\lambda=\hbar\omega$ and $D/\lambda^2=(\hbar\omega)^2/4D$, gives your formula. Squaring has erased the sign of $s_n$. That is also why the formula never exceeds $D$, whatever $n$ you insert, so lying below 3.0 eV proves nothing.

Compare the last true level with the next candidate:

| $n$ | $s_n$ | value of formula (eV) |
|---|---:|---:|
| 22 | 0.577 | 2.99813 |
| 23 | −0.423 | 2.99899 |

The second value is higher and still below $D$, but the corresponding function behaves as $e^{+0.423x}$ at large extension. It is not a bound state.

The rising-energy rule does not fail for every Morse well. The false value lies above the last true level when $|s_N|<s_{N-1}$. Since $s_N=s_{N-1}-1\le0$, this means $1-s_{N-1}<s_{N-1}$, or $s_{N-1}>\tfrac12$. Here $s_{22}=0.577$, so the rule overcounts by one.

**Where the 12 came from**

For a parabola, $(n+\tfrac12)(0.26\ \text{eV})<3.0$ eV allows $n=0$ to 11, hence 12 levels. In the Morse well the spacing shrinks. From $(n+\tfrac32)^2-(n+\tfrac12)^2=2(n+1)$,

$$E_{n+1}-E_n=\hbar\omega\left(1-\frac{n+1}{\lambda}\right).$$

The spacing falls linearly from nearly $\hbar\omega$ to nearly zero, so its average is about $\hbar\omega/2$. For a deep well this gives about $2D/\hbar\omega$ levels, twice the harmonic estimate.

In your case the first spacing is 0.249 eV and the last, from $n=21$ to 22, is 0.012 eV. Excitation resonant with the first step is therefore far from resonance with the upper ones. The last level is bound by

$$D-E_{22}=3.0\ \text{eV}\left(\frac{0.5769}{23.0769}\right)^2=1.9\times10^{-3}\ \text{eV}.$$

Its amplitude decays at large extension over $1/(as_{22})$. Here a mass is needed: for a round value of 1 u, $a=1.64\times10^{10}\ \text{m}^{-1}$ and the decay length is $1.06\times10^{-10}$ m. That decay sets in only beyond the outer turning point, where $V=E_{22}$ gives $aq=8.07$, or $q=4.9\times10^{-10}$ m. At such an extension the neighbouring atoms of a real interface cannot be ignored, and a smooth change of a few meV in the potential over a few ångström there is enough to add or remove a level. For a real bond at an interface, the number 23 should be read as a property of this isolated model stretch.

**Check what your two input numbers mean**

The count also depends on how the data are defined.

*If 0.26 eV is the observed $0\to1$ transition*, call it $f$. The spacing formula gives $f=\hbar\omega-(\hbar\omega)^2/2D$, a quadratic equation with the solution

$$\hbar\omega=D\left(1-\sqrt{1-2f/D}\right)=0.272\ \text{eV}.$$

The minus sign is the root that tends to $f$ for a deep well. The other root, about 5.73 eV, gives $\lambda\approx1.05$, for which $n=1$ is not bound. Now $\lambda=22.03$, so $n<21.53$ and there are 22 levels.

*If 3.0 eV is the dissociation energy from the ground level*, call it $D_0$. Then

$$D_0=D-E_0=D\left(1-\frac1{2\lambda}\right)^2=\left(\sqrt D-\frac{\hbar\omega}{4\sqrt D}\right)^2 .$$

Taking the positive root, since $\lambda>\tfrac12$, and multiplying by $\sqrt D$ gives $D-\sqrt{D_0}\sqrt D-\hbar\omega/4=0$, so

$$\sqrt D=\tfrac12\left(\sqrt{D_0}+\sqrt{D_0+\hbar\omega}\right).$$

This yields $D=3.129$ eV and $\lambda=24.07$, so $n<23.57$ and there are 24 levels. That agreement with your 24 is accidental: it belongs to a deeper well.

Even with the original definitions, rounding matters. At $D=3.0$ eV, 23 levels require $22.5<\lambda\le23.5$, which means $\hbar\omega$ from $6/23.5=0.255319\ldots$ eV up to, but not including, $6/22.5=0.266666\ldots$ eV. A value of 0.255 eV, which could be quoted as 0.26 eV, would already give 24. The exercise's answer takes the stated inputs as exact.

The numerical output below confirms the count without using the level formula: diagonalizing the Hamiltonian on a grid gives 23 bound states for both 1 u and 2 u, with $\hbar\omega$ held at 0.26 eV in both cases. It also counts the zeros of the solution at $E=D$ that decays on the compressed side. By the oscillation theorem for one-dimensional wells, their number equals the number of bound states. That number rises from 22 to 23 between $\lambda=22.45$ and 22.55, and from 23 to 24 between 23.45 and 23.55, as the condition $n<\lambda-\tfrac12$ requires.

## Computed results

```
well depth D = 3.00 eV = 4.8065e-19 J
harmonic quantum = 0.260 eV = 4.1657e-20 J
angular frequency omega = 3.9501e+14 rad/s
reduced mass (1 u) = 1.6605e-27 kg
inverse range a = 1.6417e+10 1/m
lam = 2D/(hbar omega) = 23.0769 (dimensionless)
lam - 1/2 = 22.5769 (dimensionless)
number of bound levels, formula = 23
number of bound levels, grid, mass 1 u = 23
number of bound levels, grid, mass 2 u = 23
largest level deviation, 1 u = 7.2e-15 eV
largest level deviation, 2 u = 4.4e-15 eV
E_0: formula 0.128592 eV, grid 0.128592 eV
E_1: formula 0.377325 eV, grid 0.377325 eV
E_21: formula 2.985992 eV, grid 2.985992 eV
E_22: formula 2.998125 eV, grid 2.998125 eV
transition 0 -> 1 = 0.248733 eV
last spacing E_22 - E_21 = 0.012133 eV
binding of last level D - E_22 = 0.001875 eV
tail exponent s_22 = 0.5769 (dimensionless)
decay length of last level, formula = 1.0558e-10 m
decay length of last level, grid = 1.0559e-10 m
false value of formula at n = 23: 2.998992 eV
D minus false value = 0.001008 eV
exponent s_23 = -0.4231 (dimensionless)
levels of a parabola below D = 12
quantum range for 23 levels: from 0.2553 eV
  up to but not including 0.2667 eV
threshold nodes at lam = 0.300: 0
threshold nodes at lam = 0.700: 1
threshold nodes at lam = 1.400: 1
threshold nodes at lam = 1.600: 2
threshold nodes at lam = 22.450: 22
threshold nodes at lam = 22.550: 23
threshold nodes at lam = 23.077: 23
threshold nodes at lam = 23.450: 23
threshold nodes at lam = 23.550: 24
non-terminating series / leading growth = 1.0282
if 0.26 eV is the 0 -> 1 transition: quantum = 0.27236 eV
  lam = 22.0294, grid count = 22
if 3.0 eV is from the ground level: D = 3.12865 eV
  lam = 24.0665, grid count = 24
```
